# Antiferromagnetic Hartree-Fock gap of the half-filled Hubbard model: a program that tests the result

```python
"""Antiferromagnetic Hartree-Fock gap of the half-filled Hubbard model.

Result under test: 1/U = (1/2) < 1/sqrt(eps_k^2 + Delta^2) >, full-zone mean,
with weak-coupling solutions
  chain:          Delta = 8 t exp(-2 pi t/U)
  square lattice: Delta = 32 t exp(-2 pi sqrt(t/U)).
t: hopping (unit of energy), U: on-site repulsion, m: staggered part of the
spin-up occupation, Delta = U m: half of the single-particle gap.
W = 2t (chain) or 4t (square): half bandwidth; delta = Delta/W.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, gamma

NAMES = {1: "chain", 2: "square"}


def zone_energies(dim, length):
    k = 2 * np.pi * np.arange(length) / length
    band = -2 * np.cos(k)
    return band if dim == 1 else (band[:, None] + band[None, :]).ravel()


def real_space_hf(dim, length, U):
    """Unrestricted Hartree-Fock with all site densities free."""
    shift = np.roll(np.eye(length), 1, axis=0)
    hop = -(shift + shift.T)
    sign = (-1.0) ** np.arange(length)
    if dim == 2:
        one = np.eye(length)
        hop = np.kron(hop, one) + np.kron(one, hop)
        sign = np.kron(sign, sign)
    sites = len(sign)
    rng = np.random.default_rng(1)
    up = 0.5 + 0.3 * sign + 0.05 * rng.standard_normal(sites)
    down = 0.5 - 0.3 * sign + 0.05 * rng.standard_normal(sites)
    for _ in range(400):
        levels, orb_up = np.linalg.eigh(hop + U * np.diag(down))
        _, orb_down = np.linalg.eigh(hop + U * np.diag(up))
        occ_up = orb_up[:, :sites // 2]
        occ_down = orb_down[:, :sites // 2]
        new_up = np.sum(occ_up**2, axis=1)
        new_down = np.sum(occ_down**2, axis=1)
        change = max(abs(new_up - up).max(), abs(new_down - down).max())
        up, down = (up + new_up) / 2, (down + new_down) / 2
        if change < 1e-12:
            break
    assert change < 1e-10
    kinetic = np.sum(occ_up * (hop @ occ_up))
    kinetic += np.sum(occ_down * (hop @ occ_down))
    energy = (kinetic + U * np.sum(new_up * new_down)) / sites
    gap = levels[sites // 2] - levels[sites // 2 - 1]
    return new_up, new_down, sign, gap, energy


def mean_inverse_energy(dim, Delta):
    """Infinite-lattice mean of 1/E by quadrature; the sinh map resolves
    the narrow peak at zero band energy."""
    W = 2.0 * dim

    def integrand(u):
        q = Delta / W * np.sinh(u)
        root = np.sqrt(Delta**2 + (W * np.sin(q))**2)
        value = Delta / W * np.cosh(u) / root
        if dim == 2:  # the second angle is averaged by an elliptic integral
            value *= 2 / np.pi * ellipkm1((Delta / root)**2)
        return value

    top = np.arcsinh(np.pi * W / (2 * Delta))
    area = quad(integrand, 0, top, epsabs=1e-12, epsrel=1e-12, limit=400)[0]
    return 2 / np.pi * area


def solve_gap(dim, U):
    def mismatch(x):
        return mean_inverse_energy(dim, np.exp(x)) / 2 - 1 / U
    return np.exp(brentq(mismatch, -30, np.log(U), xtol=1e-13))


def weak_gap(dim, U):
    if dim == 1:
        return 8 * np.exp(-2 * np.pi / U)
    return 32 * np.exp(-2 * np.pi / np.sqrt(U))


# Real-space self-consistency against the k-space gap equation
U_cluster = 4.0
print(f"Finite clusters, U = {U_cluster:.1f} t")
for dim, length in ((1, 24), (2, 8)):
    up, down, sign, gap, energy = real_space_hf(dim, length, U_cluster)
    eps = zone_energies(dim, length)
    Delta = brentq(lambda d: np.mean(1 / np.sqrt(eps**2 + d**2)) / 2
                   - 1 / U_cluster, 1e-6, U_cluster / 2, xtol=1e-13)
    m = Delta / U_cluster
    order = np.mean(sign * (up - down)) / 2
    formula_energy = (-np.mean(np.sqrt(eps**2 + Delta**2))
                      + Delta**2 / U_cluster + U_cluster / 4)
    para_energy = -np.mean(abs(eps)) + U_cluster / 4
    orient = np.sign(order)
    assert np.allclose(up, 0.5 + orient * sign * m, atol=1e-8)
    assert np.allclose(down, 0.5 - orient * sign * m, atol=1e-8)
    assert abs(gap - 2 * Delta) < 1e-8
    assert abs(energy - formula_energy) < 1e-8
    assert energy < para_energy
    print(f"{NAMES[dim]}, {len(sign)} sites:")
    print(f"  m: real space {abs(order):.6f}, k sum {m:.6f}")
    print(f"  gap: real space {gap:.6f} t, 2 Delta {2 * Delta:.6f} t")
    print(f"  energy/site: HF {energy:.6f} t, formula {formula_energy:.6f} t")
    print(f"  paramagnetic energy/site {para_energy:.6f} t")

# Mellin transforms of the kernel and of the cosine average
s0, w0 = 0.6, 0.7


def kernel_transform(s):
    return gamma(s / 2) * gamma((1 - s) / 2) / (2 * np.sqrt(np.pi))


def cosine_moment(s):
    return gamma(s / 2) / (np.sqrt(np.pi) * gamma((1 + s) / 2))


kernel_num = quad(lambda v: np.exp(s0 * v) / np.sqrt(np.exp(2 * v) + w0**2),
                  -80, 80, points=[-5, 0, 5], limit=400)[0]
moment_num = 2 / np.pi * quad(lambda q: np.sin(q)**(s0 - 1), 0, np.pi / 2,
                              limit=400)[0]
assert abs(kernel_num / (w0**(s0 - 1) * kernel_transform(s0)) - 1) < 1e-7
assert abs(moment_num / cosine_moment(s0) - 1) < 1e-7

# Residue at s = 0, from a closed contour, against the logarithms
delta0 = 0.01
circle = 0.5 * np.exp(2j * np.pi * np.arange(256) / 256)
print(f"Mean of 1/sqrt(delta^2 + w^2) at delta = {delta0}")
for dim in (1, 2):
    transform = kernel_transform(circle) * cosine_moment(circle)**dim
    residue = np.mean(circle * transform * delta0**(-circle)).real
    if dim == 1:
        log_form = 2 / np.pi * np.log(4 / delta0)
    else:
        log_form = 2 / np.pi**2 * np.log(8 / delta0)**2
    full = 2 * dim * mean_inverse_energy(dim, 2 * dim * delta0)
    assert abs(residue - log_form) < 1e-10
    assert abs(full / log_form - 1) < delta0**2
    print(f"  {NAMES[dim]}: quadrature {full:.6f}, logarithm {log_form:.6f}")

# Fraction of states near zero energy: van Hove logarithm on the square lattice
eta = 0.1
kx = np.pi * (np.arange(200000) + 0.5) / 200000
low = np.clip(-np.cos(kx) - eta / 2, -1, 1)
high = np.clip(-np.cos(kx) + eta / 2, -1, 1)
fraction_2d = np.mean(np.arccos(low) - np.arccos(high)) / np.pi
log_fraction = eta / np.pi**2 * (np.log(16 / eta) + 1)
fraction_1d = np.mean(abs(2 * np.cos(kx)) < eta)
assert abs(fraction_2d / log_fraction - 1) < 3e-4
assert abs(fraction_1d / (eta / np.pi) - 1) < 1e-3
print(f"Fraction of states with |eps| < {eta} t")
print(f"  chain: counted {fraction_1d:.5f}, constant DOS {eta / np.pi:.5f}")
print(f"  square: counted {fraction_2d:.5f}, log DOS {log_fraction:.5f}")

# Infinite lattices: solved gap equation against the weak-coupling laws
couplings = (8.0, 4.0, 2.0, 1.0, 0.5)
solved = {}
for dim in (1, 2):
    print(f"{NAMES[dim]}: U/t, Delta/t solved, Delta/t weak law, ratio")
    for U in couplings:
        Delta, weak = solve_gap(dim, U), weak_gap(dim, U)
        solved[dim, U] = Delta
        if U <= 2:
            d = Delta / (2 * dim)
            bound = d**2 * np.log(4 * dim / d) / 4 + 1e-9
            assert abs(np.log(Delta / weak)) < bound
        print(f"  {U:.1f}  {Delta:.6e}  {weak:.6e}  {Delta / weak:.7f}")

# Direct zone sums at U = t confirm the quadrature and the product form
print("Main example, U = 1 t")
for dim, length in ((1, 20000), (2, 1200)):
    Delta = solved[dim, 1.0]
    eps = zone_energies(dim, length)
    direct = np.mean(1 / np.sqrt(eps**2 + Delta**2)) / 2
    assert abs(direct - 1.0) < 1e-8
    print(f"  {NAMES[dim]}: Delta {Delta:.6f} t, gap {2 * Delta:.6f} t, "
          f"m {Delta:.6f}")
    print(f"    half mean of 1/E from zone sum {direct:.8f} /t")

# Exponents read off from the solved gaps
slope_1d = np.log(solved[1, 0.5] / solved[1, 1.0]) / (2 - 1)
slope_2d = np.log(solved[2, 0.5] / solved[2, 1.0]) / (np.sqrt(2) - 1)
assert abs(slope_1d + 2 * np.pi) < 1e-3
assert abs(slope_2d + 2 * np.pi) < 1e-3
print("Slopes of ln Delta between U = 1 t and U = 0.5 t")
print(f"  chain, against t/U: {slope_1d:.5f}")
print(f"  square, against sqrt(t/U): {slope_2d:.5f}")
print(f"  -2 pi = {-2 * np.pi:.5f}")
print("PASS")
```

Running it gives:

```
Finite clusters, U = 4.0 t
chain, 24 sites:
  m: real space 0.384482, k sum 0.384482
  gap: real space 3.075855 t, 2 Delta 3.075855 t
  energy/site: HF -0.469105 t, formula -0.469105 t
  paramagnetic energy/site -0.265959 t
square, 64 sites:
  m: real space 0.345975, k sum 0.345975
  gap: real space 2.767803 t, 2 Delta 2.767803 t
  energy/site: HF -0.796842 t, formula -0.796842 t
  paramagnetic energy/site -0.582107 t
Mean of 1/sqrt(delta^2 + w^2) at delta = 0.01
  chain: quadrature 3.814205, logarithm 3.814285
  square: quadrature 9.054816, logarithm 9.054878
Fraction of states with |eps| < 0.1 t
  chain: counted 0.03184, constant DOS 0.03183
  square: counted 0.06156, log DOS 0.06155
chain: U/t, Delta/t solved, Delta/t weak law, ratio
  8.0  3.754143e+00  3.647505e+00  1.0292359
  4.0  1.537928e+00  1.663037e+00  0.9247708
  2.0  3.404305e-01  3.457113e-01  0.9847246
  1.0  1.493844e-02  1.493954e-02  0.9999263
  0.5  2.789874e-05  2.789874e-05  1.0000000
square: U/t, Delta/t solved, Delta/t weak law, ratio
  8.0  3.570998e+00  3.470485e+00  1.0289621
  4.0  1.381308e+00  1.382845e+00  0.9988881
  2.0  3.760841e-01  3.763834e-01  0.9992049
  1.0  5.975543e-02  5.975817e-02  0.9999542
  0.5  4.427012e-03  4.427014e-03  0.9999995
Main example, U = 1 t
  chain: Delta 0.014938 t, gap 0.029877 t, m 0.014938
    half mean of 1/E from zone sum 1.00000000 /t
  square: Delta 0.059755 t, gap 0.119511 t, m 0.059755
    half mean of 1/E from zone sum 1.00000000 /t
Slopes of ln Delta between U = 1 t and U = 0.5 t
  chain, against t/U: -6.28311
  square, against sqrt(t/U): -6.28308
  -2 pi = -6.28319
PASS
```
